# Why the polaron's quasiparticle weight is not its inverse mass enhancement

**Q:** An electron in a polar crystal drags a cloud of lattice vibrations with it. The quasiparticle weight \(Z\) says how much bare electron is left in the combined object. I take the rest to be dead load, so the polaron mass should be \(m^*=m/Z\). One number then gives me both the spectrum and the mobility.

**A:** We can test that where both quantities can be calculated by hand. Take one electron in a parabolic, isotropic band of mass \(m\), coupled weakly to optical phonons that all have energy \(\hbar\omega\), at zero temperature. I measure energy in \(\hbar\omega\), length in \(r_p=\sqrt{\hbar/(2m\omega)}\) and momentum in \(\hbar/r_p\). The bare energy is then \(\varepsilon_K=K^2\), and the Fröhlich Hamiltonian is

\[
H=p^2+\sum_q b_q^\dagger b_q+\sum_q\left(V_q b_q e^{i\mathbf q\cdot\mathbf r}+\text{h.c.}\right),\qquad |V_q|^2=\frac{4\pi\alpha}{\Omega q^2}.
\]

Here \(\Omega\) is the volume and \(\alpha\) the dimensionless coupling. Total momentum \(\mathbf K\) is conserved: if phonon \(\mathbf q\) is present, the electron has momentum \(\mathbf K-\mathbf q\). I define \(Z\) as the squared overlap of the normalized polaron state at \(K=0\) with the bare electron state, and \(m^*\) by the curvature of the polaron band, \(E(K)=E_0+(m/m^*)K^2+\dots\)

**Q:** Then start with \(Z\).

**A:** To first order in \(V_q\), the amplitude of the state with one phonon is the matrix element divided by the energy difference. At \(K=0\) the bare state has energy 0 and the one-phonon state has energy \(1+q^2\), so

\[
c_q=-\frac{V_q^*}{1+q^2}.
\]

The probability of finding a phonon is the sum of \(|c_q|^2\). For any function \(f\), the sum becomes an integral:

\[
\sum_q|V_q|^2 f=\int\frac{d^3q}{(2\pi)^3}\frac{4\pi\alpha}{q^2}f=\frac{2\alpha}{\pi}\int_0^\infty dq\,\langle f\rangle,
\]

where \(\langle f\rangle\) is the average over directions. The factor \(q^2\) in the volume element has cancelled the \(1/q^2\) of the coupling. With \(q=\tan t\), \(dq=dt/\cos^2t\) and \(1+q^2=1/\cos^2t\),

\[
\sum_q|c_q|^2=\frac{2\alpha}{\pi}\int_0^{\pi/2}\cos^2t\,dt=\frac{2\alpha}{\pi}\,\frac{\pi}{4}=\frac{\alpha}{2}.
\]

Normalization removes this probability from the bare state:

\[
Z=\frac{1}{1+\alpha/2}+O(\alpha^2)=1-\frac{\alpha}{2}+O(\alpha^2).
\]

**Q:** So I predict \(m/m^*=1-\alpha/2\).

**A:** The mass needs the energy at small \(K\). Second-order perturbation theory gives

\[
E(K)=K^2-\sum_q\frac{|V_q|^2}{1+(\mathbf K-\mathbf q)^2-K^2}
=K^2-\sum_q\frac{|V_q|^2}{D-x},
\]

with \(D=1+q^2\) and \(x=2\mathbf K\cdot\mathbf q\). Expand the fraction:

\[
\frac{1}{D-x}=\frac1D+\frac{x}{D^2}+\frac{x^2}{D^3}+\dots
\]

The linear term averages to zero over directions. In the quadratic term \(\langle x^2\rangle=4K^2q^2/3\), because the squared cosine averages to \(1/3\). The two remaining integrals are, again with \(q=\tan t\),

\[
\frac{2\alpha}{\pi}\int_0^\infty\frac{dq}{1+q^2}=\alpha,
\]
\[
\frac{4K^2}{3}\,\frac{2\alpha}{\pi}\int_0^\infty\frac{q^2\,dq}{(1+q^2)^3}
=\frac{8\alpha K^2}{3\pi}\int_0^{\pi/2}\sin^2t\cos^2t\,dt
=\frac{8\alpha K^2}{3\pi}\,\frac{\pi}{16}=\frac{\alpha K^2}{6}.
\]

Both enter with a minus sign:

\[
E(K)=-\alpha+\left(1-\frac{\alpha}{6}\right)K^2+\dots,\qquad \frac{m}{m^*}=1-\frac{\alpha}{6}+O(\alpha^2).
\]

The mass ratio falls by one third of what you predicted.

**Q:** The same cloud gives two different numbers. Where did my argument lose the factor of three?

**A:** You assumed that the part of the state containing phonons contributes no velocity. Let us calculate the velocity. At fixed total momentum, the kinetic energy is \((\mathbf K-\mathbf P)^2\), where \(\mathbf P\) is the momentum operator of the phonons, and \(\mathbf K\) appears nowhere else in the Hamiltonian. The derivative of an eigenvalue is the expectation value of the derivative of the Hamiltonian, so along \(\mathbf K\)

\[
\frac{dE}{dK}=2\left(K-\langle P\rangle\right).
\]

For small \(K\) the left side is \(2K\,m/m^*\). Therefore

\[
1-\frac{m}{m^*}=\frac{\langle P\rangle}{K}.
\]

The mass ratio is reduced by the share of momentum that the phonons hold, whereas \(Z\) is reduced by the probability that phonons are present.

**Q:** And how much momentum does a phonon hold when it is present?

**A:** At small \(K\) the probability of phonon \(\mathbf q\) is

\[
|c_q|^2=\frac{|V_q|^2}{(D-x)^2}\approx|V_q|^2\left(\frac{1}{D^2}+\frac{2x}{D^3}\right).
\]

The first term is the same for \(\mathbf q\) and \(-\mathbf q\) and carries no net momentum. The second favours phonons that travel with the electron. Its component along \(\mathbf K\) is

\[
\langle P\rangle=\sum_q|V_q|^2\frac{4Kq^2}{3D^3}=\frac{\alpha}{6}K,
\]

by the integral already done. Divide by the phonon probability \(\alpha/2\): a phonon that is present holds on average \(K/3\), and the electron keeps \(2K/3\). The dressed part of the state still moves, at two thirds of the bare velocity. Adding the two parts,

\[
\frac{m}{m^*}=Z+\frac23(1-Z)=1-\frac{\alpha}{2}+\frac{\alpha}{3}=1-\frac{\alpha}{6}.
\]

**Q:** In Green's function language I was taught that \(Z\) comes from the energy slope of the self-energy. Where does the extra \(\alpha/3\) sit there?

**A:** In the momentum slope. Write the state as \(a_0|K\rangle+|\chi\rangle\), where \(|\chi\rangle\) contains all phonon components. Let \(H_\chi\) be the Hamiltonian restricted to those components and \(W\) the coupling term. The Schrödinger equation projected onto them reads \((E-H_\chi)|\chi\rangle=a_0W|K\rangle\). Solve for \(|\chi\rangle\) and insert it in the projection onto \(|K\rangle\):

\[
E=\varepsilon_K+\Sigma(K,E),\qquad \Sigma(K,E)=\langle K|W\frac{1}{E-H_\chi}W|K\rangle .
\]

The norm of the dressed part is

\[
\langle\chi|\chi\rangle=|a_0|^2\langle K|W\frac{1}{(E-H_\chi)^2}W|K\rangle=-|a_0|^2\frac{\partial\Sigma}{\partial E}.
\]

Since the total norm is one,

\[
Z=|a_0|^2=\frac{1}{1-\partial\Sigma/\partial E}.
\]

For the mass, isotropy lets us treat \(\Sigma\) as a function of \(\varepsilon=K^2\) and \(E\). Differentiate the energy equation along the band:

\[
\frac{dE}{d\varepsilon}=1+\frac{\partial\Sigma}{\partial\varepsilon}+\frac{\partial\Sigma}{\partial E}\frac{dE}{d\varepsilon}.
\]

At \(K=0\) the derivative \(dE/d\varepsilon\) is \(m/m^*\), so

\[
\frac{m}{m^*}=Z\left(1+\frac{\partial\Sigma}{\partial\varepsilon}\right).
\]

This did not use weak coupling. It needs an isolated level, below the energy at which a free phonon can be emitted, so that \(E-H_\chi\) can be inverted. Your rule is the special case in which the momentum slope vanishes.

**Q:** Show me the two slopes for the Fröhlich model.

**A:** At order \(\alpha\) one phonon suffices. With \(\kappa^2=1-E\),

\[
\Sigma(K,E)=-\int\frac{d^3q}{(2\pi)^3}\frac{4\pi\alpha}{q^2}\,\frac{1}{(\mathbf K-\mathbf q)^2+\kappa^2}.
\]

This is a convolution. In real space \(1/q^2\) becomes \(1/(4\pi r)\) and the second factor becomes \(e^{-\kappa r}/(4\pi r)\). The convolution is the transform of their product:

\[
\Sigma=-4\pi\alpha\int d^3r\,e^{-i\mathbf K\cdot\mathbf r}\frac{e^{-\kappa r}}{16\pi^2r^2}
=-\frac{\alpha}{K}\int_0^\infty\frac{\sin Kr}{r}e^{-\kappa r}dr
=-\frac{\alpha}{K}\arctan\frac{K}{\kappa}.
\]

For the last step, the \(K\) derivative of the radial integral is \(\int_0^\infty\cos(Kr)e^{-\kappa r}dr=\kappa/(\kappa^2+K^2)\), and the integral vanishes at \(K=0\). For small \(K\), \(\arctan y\approx y-y^3/3\) gives

\[
\Sigma\approx-\frac{\alpha}{\kappa}+\frac{\alpha K^2}{3\kappa^3}.
\]

Because \(\kappa=(1-E)^{1/2}\), the derivative of \(1/\kappa\) with respect to \(E\) is \(1/(2\kappa^3)\). At \(K=0\),

\[
\frac{\partial\Sigma}{\partial E}=-\frac{\alpha}{2\kappa^3},\qquad
\frac{\partial\Sigma}{\partial\varepsilon}=+\frac{\alpha}{3\kappa^3}.
\]

The level lies at \(E\approx-\alpha\), so replacing \(\kappa\) by 1 changes the slopes only at order \(\alpha^2\). They are \(-\alpha/2\) and \(+\alpha/3\), and the identity returns \(1-\alpha/6\).

If we keep \(\kappa\) and restrict the model to at most one phonon, then \(1-Z=Z\alpha/(2\kappa^3)\). The momentum term \(Z\alpha/(3\kappa^3)\) is therefore \(\frac23(1-Z)\) at any \(\alpha\) in that restricted model. Diagonalizing it at \(\alpha=0.5\) gives \(Z=0.8712\), and \(0.8712+\frac23\times0.1288=0.9571\), which is the mass ratio found from the energies.

**Q:** Is there a model in which my rule does hold?

**A:** Yes, when the self-energy is local. Take a long Holstein ring, where the electron couples to a vibration on its own site with strength \(g\), and again allow at most one phonon. In units of the phonon energy,

\[
\Sigma(k,E)=\frac{g^2}{N}\sum_q\frac{1}{E-1-\varepsilon_{k-q}}=\frac{g^2}{N}\sum_p\frac{1}{E-1-\varepsilon_p}.
\]

The coupling does not depend on \(q\), so summing over all \(q\) is the same as summing over all electron momenta \(p\), and \(k\) drops out. The dressed electron has momentum \(p\) with probability proportional to \((E-1-\varepsilon_p)^{-2}\). That is even in \(p\), so its mean velocity is zero. Here the dressed part really is dead load. For 64 sites, \(g=0.6\) and hopping 0.5, diagonalization gives \(Z=0.9031\) and \(m/m^*=0.9031\). The exact equality belongs to the one-phonon restriction. With more phonons allowed, the self-energy of the ring acquires a weak momentum dependence: up to four phonons give \(Z=0.8635\) and \(m/m^*=0.8638\), so the rule is then close but not exact.

The Fröhlich coupling behaves differently because \(|V_q|^2\propto1/q^2\) favours long waves, which leave the electron with much of its momentum.

**Q:** Does the factor of three survive when the polaron moves faster?

**A:** No. On the bare energy shell \(E=K^2\) we have \(\kappa=\sqrt{1-K^2}\) and \(\arctan(K/\kappa)=\arcsin K\), so to first order, for \(K<1\),

\[
E(K)=K^2-\alpha\frac{\arcsin K}{K}.
\]

For the weight, use \(\partial\arctan(K/\kappa)/\partial\kappa=-K/(\kappa^2+K^2)\) and \(\partial\kappa/\partial E=-1/(2\kappa)\). On the shell \(\kappa^2+K^2=1\), hence \(\partial\Sigma/\partial E=-\alpha/(2\kappa)\) and

\[
Z_K=1-\frac{\alpha}{2\sqrt{1-K^2}}.
\]

The velocity relative to the bare one is

\[
\frac{dE}{d(K^2)}=1-\frac{\alpha}{2K^2}\left(\frac{1}{\sqrt{1-K^2}}-\frac{\arcsin K}{K}\right).
\]

For \(K\to0\) the bracket tends to \(K^2/3\) and we recover \(\alpha/6\). As \(K\to1\) the inverse square root dominates both losses, and the ratio of the weight loss to the velocity loss falls from three to one. At this threshold the electron can give all its momentum to a real phonon and come to rest, so the dressed part stops moving. Both losses also grow without limit there, so the first-order formulas hold only while \(\alpha/(2\sqrt{1-K^2})\) is small.

**Q:** Now a device. I have a lightly doped GaN drift layer. What does my rule cost me?

**A:** Take rough typical values: band mass \(0.20\,m_e\), phonon energy 92 meV, and dielectric constants 5.3 for fast fields and 9.5 for static ones. The polaron length is \(r_p=1.44\) nm. The coupling compares the phonon part of the Coulomb energy at that length with the phonon energy:

\[
\alpha=\frac{e^2}{4\pi\epsilon_0}\left(\frac{1}{5.3}-\frac{1}{9.5}\right)\frac{1}{2\hbar\omega r_p}=0.454.
\]

To first order,

\[
Z=1-\frac{0.454}{2}=0.773,\qquad \frac{m}{m^*}=1-\frac{0.454}{6}=0.924.
\]

The polaron mass is \(0.20/0.924=0.216\,m_e\). Your rule gives \(0.20/0.773=0.259\,m_e\). With the scattering time held at an assumed 0.1 ps in both cases, \(\mu=e\tau/m^*\) gives 813 cm²/Vs for the polaron mass and 680 cm²/Vs for yours, which is 16% too low. The absolute values follow from the assumed time and are not predictions for a real layer.

**Q:** Should the current not carry a factor \(Z\) as well, since only that fraction is bare electron?

**A:** No. The electron is present with its full charge in every component of the state, with or without phonons. A weak field changes the total momentum at the rate given by the full force, and the velocity is \(dE/dK\), which already includes the dressed part. What \(Z\) measures is the strength of the sharp line when a bare electron is suddenly added at \(K=0\). The remaining probability goes to states at higher energy that contain phonons.

**Q:** Is \(\alpha=0.454\) small enough for a first-order formula?

**A:** For the mass it is better than for the weight. A numerical solution with up to two phonons gives the complete second-order terms, because a third phonon cannot be created and reabsorbed at that order:

\[
Z\approx1-\frac{\alpha}{2}+0.102\,\alpha^2,\qquad \frac{m}{m^*}\approx1-\frac{\alpha}{6}+0.004\,\alpha^2.
\]

For GaN these give 0.794 and 0.925. Solving the two-phonon model directly at \(\alpha=0.454\) gives 0.809 and 0.933. That solution contains some but not all of the higher orders, so the differences of 0.015 and 0.008 indicate the size of what is uncertain. The gap between \(Z\) and \(m/m^*\) is much larger.

**Q:** And what do real layers do that your model does not?

**A:** The first departure is temperature. At 400 K the mean thermal energy is 51.7 meV, more than half a phonon energy. At the momentum where the bare kinetic energy has that value, \(K^2=0.56\), the zero-temperature formulas give a weight of 0.657 and a velocity ratio of 0.846, against 0.773 and 0.924 at rest. The polaron's own kinetic energy \(E(K)-E_0\) is only 46 meV there; it reaches 51.7 meV at \(K^2=0.63\), where the formulas give 0.626 and 0.823. A weight loss of 0.34 or more is no longer small, so these numbers are only a rough guide for an electron of thermal energy. They are not averages over the thermal distribution. Thermal phonons, with occupation \(n=0.074\), can also be absorbed. For an electron at rest the golden rule gives a level width

\[
2\pi n\sum_q|V_q|^2\delta(q^2-1)=2\pi n\,\frac{2\alpha}{\pi}\,\frac12=2\alpha n,
\]

or 6.2 meV. This is well below 92 meV, so for slow electrons the level is still a useful notion, but it is no longer perfectly sharp. About 15% of a Maxwell distribution at 400 K lies above one phonon energy. Those electrons can emit real phonons, and the formulas for \(K<1\) do not describe them.

The band shape matters less. A mass 10% heavier along one axis gives 0.770 and 0.925 for motion along that axis. A simple nonparabolic band with a 3.4 eV gap gives 0.765 and 0.915. Cutting the phonon momenta off at the zone boundary changes neither number in the third decimal for the parabolic band, and raises each by less than 0.001 for the nonparabolic one. At \(10^{16}\) cm⁻³ the plasma energy is 3.6 meV, so the electrons are too slow to screen the phonons appreciably. It grows as the square root of the density and would pass the phonon energy near \(7\times10^{18}\) cm⁻³, by which point the single-electron model has already failed.

A blocking power device also breaks the assumption of a weak field. At 0.64 MV/cm the potential drop across \(r_p\) equals one phonon energy. A breakdown field of roughly 3 MV/cm is about five times that value. Carriers heat up at much lower fields: within the assumed scattering time of 0.1 ps, about 0.05 MV/cm already takes an electron from rest to one phonon energy. The polaron mass calculated here is that of a slow carrier at low temperature and at fields well below that. On-state conduction at 400 K would need an average over the thermal distribution, including the carriers that can emit phonons. This calculation does not provide that average, nor any number for the high-field region of a blocking device.

There is also a question of input. I treated \(0.20\,m_e\) as the bare band mass. If your value was inferred from slow motion of the carriers, to which the lattice responds, it already contains the polaron correction and must not be corrected again.

**Q:** One last worry. With \(Z\) only about 0.8, is the electron on its way to trapping itself?

**A:** The value of \(Z\) does not show that. The state we calculated has a definite total momentum and a velocity close to that of the bare electron, so it is a mobile polaron with a phonon cloud. Self-trapping concerns strong coupling, often to short-range lattice distortions, and an expansion in small \(\alpha\) cannot decide it. The numerical output below collects the main values used here.

## Values computed for the example and the checks

```
GENERAL RESULTS (polaron units, per alpha)
phonon probability, direct sum: 0.5000
loss of m/m*, direct sum: 0.1667
dSigma/dE: -0.5000; dSigma/d eps_k: 0.3333
linear coefficient of Z, two phonons: -0.5000
linear coefficient of m/m*, two phonons: -0.1667
alpha^2 coefficient of Z: 0.102
alpha^2 coefficient of m/m*: 0.004
one-phonon space, alpha = 0.5: Z = 0.8712
  same state: m/m* = 0.9571
  phonon share of momentum, per phonon: 0.333
Holstein ring, 64 sites, g = 0.6, hopping 0.5, phonon energy 1
  Z = 0.9031, m/m* = 0.9031
GaN EXAMPLE, rough input values
band mass: 0.20 m_e; LO phonon: 92 meV
dielectric constants: 5.3 (fast), 9.5 (static)
gap: 3.4 eV; density: 1e+16 cm^-3; T: 400 K
polaron length r_p: 1.44 nm
alpha: 0.454
polaron energy shift: -41.7 meV
first order: Z = 0.773, m/m* = 0.924
polaron mass, m/(m/m*): 0.216 m_e
wrong mass, m/Z: 0.259 m_e
assumed scattering time: 0.1 ps
mobility with polaron mass: 813 cm^2/Vs
mobility with wrong mass: 680 cm^2/Vs
wrong mobility is low by: 16.4 %
NEGLECTED EFFECTS, same example
through alpha^2: Z = 0.794, m/m* = 0.925
two-phonon space: Z = 0.809, m/m* = 0.933
thermal phonon occupation: 0.074
level width from absorption, k = 0: 6.2 meV
mean thermal energy 3kT/2: 51.7 meV
at that energy, first order at T = 0: Z = 0.657
  velocity over bare velocity: 0.846
mass 10% heavier along z: Z = 0.770, m/m* = 0.925
nonparabolic band: Z = 0.765, m/m* = 0.915
finite Brillouin zone: Z = 0.773, m/m* = 0.924
zone radius times r_p: 15.7 (cell 0.046 nm^3)
plasma energy: 3.6 meV
density over band density of states: 0.0029
field with drop of one phonon energy over r_p: 0.64 MV/cm
rough breakdown field over that field: 4.7
```
